# Heine relation from one d level and one radial channel

## Conventions and general statement

Replace the atom by a sphere of radius $S$ that holds the volume per atom. The potential is independent of $S$ and vanishes outside a core of radius $a<S$. Write $E=\hbar^2\kappa^2/2m$, with $m$ the electron mass, and omit spin splitting. Outside the core the $l=2$ radial function is

$$\phi(r)\propto j_2(\kappa r)-\tan\delta_2\,n_2(\kappa r),$$

where the spherical Bessel functions behave as $j_2(x)\to x^2/15$ and $n_2(x)\to-3/x^3$ for $x\to0$. A resonance at $E_d$ with width $\Gamma$ has

$$\tan\delta_2=\frac{\Gamma}{2(E_d-E)}.\tag{1}$$

Define the band edges by the Wigner–Seitz conditions: $\phi'(S)=0$ at the bottom $E_b$, and $\phi(S)=0$ at the top $E_t$. With $x=\kappa S$,

$$\tan\delta_2(E_b)=\frac{j_2'(x)}{n_2'(x)}\to\frac{2x^5}{135},\qquad \tan\delta_2(E_t)=\frac{j_2(x)}{n_2(x)}\to-\frac{x^5}{45}.\tag{2}$$

Let $\kappa S\ll1$ at both edges, and let $E_d$ and $\Gamma/\kappa^5$ be constant across the band. Then (1) and (2) give

$$E_b=E_d-\frac{135}{4}\frac{\Gamma}{(\kappa S)^5},\qquad E_t=E_d+\frac{45}{2}\frac{\Gamma}{(\kappa S)^5},$$

$$W=E_t-E_b=\frac{225}{4}\frac{\Gamma}{(\kappa S)^5}\propto S^{-5}.\tag{3}$$

This is Heine's relation.

## The model

Take one localized d level, of energy $\varepsilon$ and amplitude $c$. Couple it with real strength $g$, at $r=a$, to the free $l=2$ wave $u=r\phi$:

$$-\frac{\hbar^2}{2m}\left(u''-\frac{6u}{r^2}\right)+gc\,\delta(r-a)=Eu,\qquad (E-\varepsilon)c=g\,u(a).$$

Each of the five d orbitals obeys the same pair of equations. The function $u$ is continuous at $a$. Integrate across $a$ and eliminate $c$:

$$(E-\varepsilon)\,a\,[u']=5\Delta\,u(a),\qquad \Delta\equiv\frac{2mg^2a}{5\hbar^2},\tag{4}$$

where $[u']=u'(a^+)-u'(a^-)$.

## Static channel: edges in closed form

Drop the term $Eu$ from the channel equation, which is its limit $\kappa S\to0$, and keep $E$ in the level equation. The solutions are powers of $r$:

$$\phi=Ar^2\quad(r<a),\qquad \phi=\frac1{r^3}+\beta\frac{r^2}{S^5}\quad(r>a).$$

The condition $\phi'(S)=0$ fixes $\beta=3/2$, and $\phi(S)=0$ fixes $\beta=-1$. Continuity gives $A=a^{-5}+\beta S^{-5}$, so

$$[u']=-\frac5{a^3},\qquad u(a)=\frac{1+\beta(a/S)^5}{a^2}.$$

Insert these in (4):

$$E=E_d-\beta\Delta\left(\frac aS\right)^5,\qquad E_d\equiv\varepsilon-\Delta.$$

The static bandwidth is therefore

$$W_0=\frac52\,\Delta\left(\frac aS\right)^5.\tag{5}$$

No expansion in $a/S$ was made. The exponent is $2l+1=5$, from the ratio of the decaying solution $r^{-3}$ to the regular solution $r^2$ at the boundary. The level $E_d$ lies $3W_0/5$ above the bottom and $2W_0/5$ below the top.

## Resonance width of the same model

Restore $Eu$ and put $y=\kappa a$. Inside, $\phi\propto j_2(\kappa r)$; outside, $\phi=j_2-\tan\delta_2\,n_2$. Continuity and the Wronskian $j_2n_2'-n_2j_2'=1/y^2$ give $[u']=-\tan\delta_2/[y\,j_2(y)]$. Then (4) becomes

$$\tan\delta_2=\frac{\Gamma(E)}{2[\tilde E_d(E)-E]},\tag{6}$$

$$\Gamma(E)=10\Delta\,y\,j_2(y)^2,\qquad \tilde E_d(E)=\varepsilon+5\Delta\,y\,j_2(y)\,n_2(y).$$

For $y\to0$,

$$\tilde E_d\to\varepsilon-\Delta=E_d,\qquad \Gamma\to\frac{2}{45}\Delta\,(\kappa a)^5.\tag{7}$$

The model thus yields the form (1) and the law $\Gamma\propto\kappa^5$. Substituting (7) in (3),

$$\frac{225}{4}\cdot\frac{2}{45}\,\Delta\left(\frac aS\right)^5=\frac52\,\Delta\left(\frac aS\right)^5=W_0.$$

The edges agree separately, since $\frac{135}{4}\cdot\frac2{45}=\frac32$ and $\frac{45}{2}\cdot\frac2{45}=1$. One combination, $\Delta a^5$, sets both the resonance width and the bandwidth.

## Numbers

Assume the model parameters $S$ = 1.4 Å, $a$ = 1.0 Å, $\Delta$ = 8 eV and $E_d$ = 4 eV. Equation (5) gives $W_0$ = 3.72 eV. At $E=E_d$, $\kappa S$ = 1.43 and the limiting form (7) gives $\Gamma$ = 0.402 eV. With these, (3) returns the same 3.72 eV.

To test the premise $\kappa S\ll1$, multiply $\varepsilon$ and $\Delta$ by $\lambda$ at fixed $a$ and $S$. The static edges scale as $\lambda$, and their $\kappa S$ as $\sqrt\lambda$. Solve (6) with the full Bessel ratios of (2), taking the lowest root for each edge. Define the local exponent $p=-d\ln W/d\ln S$.

| $\lambda$ | $\kappa S$ at top | $E_b/\lambda$ (eV) | $E_t/\lambda$ (eV) | $W/(\lambda W_0)$ | $p$ |
|---|---|---|---|---|---|
| 1 | 1.62 | 1.296 | 5.083 | 1.0186 | 4.37 |
| 0.1 | 0.529 | 1.710 | 5.447 | 1.0051 | 4.91 |
| 0.01 | 0.168 | 1.763 | 5.483 | 1.0005 | 4.99 |
| static | 0 | 1.769 | 5.487 | 1 | 5 |

Edges, width and exponent approach Heine's values as $\kappa S$ falls. At $\lambda=1$, where $\kappa S$ exceeds 1 at the top, the exponent is below 5.

## Narrowing by thermal expansion: Ni

Let temperature act through a uniform dilation, with $a$, $\varepsilon$ and $\Delta$ fixed. The radius $S$ is proportional to the lattice constant, so $d\ln S/dT=\alpha$, the linear expansion coefficient. Equation (5) gives

$$\frac{d\ln W_0}{dT}=-5\alpha,$$

which contains none of the assumed parameters.

For fcc Ni, $\alpha$ = 13.4 ppm/K at 293 K (compiled value, Kaye and Laby Online, NPL). The static band then narrows at 67 ppm/K.

Heat by $\delta T$ = 100 K with $\alpha$ held constant. The width is multiplied by $e^{-5\alpha\,\delta T}$, a loss of 0.668 %. For the model's $W_0$ this is 24.8 meV: the bottom rises by 14.9 meV and the top falls by 9.93 meV.

At finite $\kappa S$ the initial fractional rate of narrowing is $p\alpha$. For the model at $\lambda=1$ it is 58.5 ppm/K.